# Channel mobility when momentum-conserving electron collisions dominate

**Two groups of electrons**

Let a channel hold equal numbers of slow and fast electrons, all of mass $m$. A force $F$ acts on each electron. The groups lose momentum to the crystal at rates $\nu_1$ and $\nu_2$, and collisions between them exchange momentum at rate $\gamma$ without destroying any. In a steady state their drift velocities $u_1,u_2$ obey

$$\nu_1u_1+\gamma(u_1-u_2)=\frac Fm,\qquad \nu_2u_2-\gamma(u_1-u_2)=\frac Fm. \tag{1}$$

Solving this pair gives

$$u_1=\frac Fm\,\frac{\nu_2+2\gamma}{\nu_1\nu_2+\gamma(\nu_1+\nu_2)},\qquad u_2=\frac Fm\,\frac{\nu_1+2\gamma}{\nu_1\nu_2+\gamma(\nu_1+\nu_2)}.$$

With $\bar\nu=(\nu_1+\nu_2)/2$, the mean drift is

$$\frac{u_1+u_2}{2}=\frac Fm\,\frac{\bar\nu+2\gamma}{\nu_1\nu_2+2\gamma\bar\nu}. \tag{2}$$

For $\gamma=0$ the fraction is $\bar\nu/(\nu_1\nu_2)=\tfrac12(1/\nu_1+1/\nu_2)$, the average scattering time. For $\gamma\to\infty$ it is $1/\bar\nu$, the inverse of the average rate. With $\nu_1=1$ and $\nu_2=3$ the two values are $2/3$ and $1/2$. The exchange terms cancel when equations (1) are added, so the collisions act as no brake of their own. They force both groups to drift together, and the fast-relaxing group then drains momentum supplied by the other.

**The linearised equation**

Atomic units are used in the algebra: $\hbar$, the elementary charge and the free-electron mass are one, and $T$ denotes the thermal energy. The electrons occupy one isotropic parabolic band, $E=k^2/2m$, with velocity $\mathbf k/m$. The force $F$, along $x$, is weak, steady and uniform. Impurities and phonons scatter elastically, with a probability that depends on energy and scattering angle.

Let $f_0$ be the Fermi function and write

$$f=f_0+w\varphi,\qquad w=f_0(1-f_0)=-T\,\frac{\partial f_0}{\partial E}. \tag{3}$$

To first order in $F$ the driving term is

$$F\frac{\partial f_0}{\partial k_x}=F\frac{k_x}{m}\frac{\partial f_0}{\partial E}=-\frac{wFk_x}{mT}.$$

By rotational symmetry $\varphi$ equals $k_x$ times a function of energy. Elastic scattering through an angle $\theta$ leaves, on average, $k_x\cos\theta$ of the initial $k_x$. Such a $\varphi$ therefore decays at the rate $\nu(E)=1/\tau(E)$, the scattering rate weighted with $1-\cos\theta$. Let $-C\varphi$ be the linearised change of $f$ by electron-electron collisions, and let $\lambda$ scale their strength, with $\lambda=1$ the physical value. Equating the driving term to $-w\nu\varphi-\lambda C\varphi$ gives

$$(w\nu+\lambda C)\varphi=\frac{wF}{mT}k_x. \tag{4}$$

**What the electron collisions conserve**

Consider collisions $1+2\to3+4$ with a non-negative rate factor $B$, the same for the reverse process and for exchange of the partners ($1\leftrightarrow2$ together with $3\leftrightarrow4$). State 1 changes at the rate

$$-\sum_{2,3,4}B\,[f_1f_2(1-f_3)(1-f_4)-f_3f_4(1-f_1)(1-f_2)].$$

Put $R=f/(1-f)$. The bracket is then $(1-f_1)(1-f_2)(1-f_3)(1-f_4)(R_1R_2-R_3R_4)$. Since $\delta R/R=\delta f/[f(1-f)]$, equation (3) gives $R=R_0(1+\varphi)$ to first order. In equilibrium $R_0$ is proportional to $e^{-E/T}$, so energy conservation makes $R_0$ products equal before and after the collision. Hence

$$(C\varphi)_1=\sum_{2,3,4}W(\varphi_1+\varphi_2-\varphi_3-\varphi_4), \tag{5}$$

with $W=Bf_1f_2(1-f_3)(1-f_4)$ evaluated in equilibrium.

Multiply by $\psi_1$ and sum over state 1. Exchanging the partners replaces $\psi_1$ by $\psi_2$. Exchanging initial and final states replaces it by $-\psi_3$ or $-\psi_4$, because the bracket in (5) changes sign. The average of the four forms is

$$\sum\psi C\varphi=\tfrac14\sum_{1,2,3,4}W(\psi_1+\psi_2-\psi_3-\psi_4)(\varphi_1+\varphi_2-\varphi_3-\varphi_4). \tag{6}$$

So $C$ is symmetric and non-negative, and $Ck_x=0$ when no momentum goes to the lattice, that is, without umklapp. This null function is a rigid drift, since

$$f_0(\mathbf k-m\mathbf u)\simeq f_0-\mathbf u\cdot\mathbf k\,\frac{\partial f_0}{\partial E}=f_0+w\,\frac{\mathbf u\cdot\mathbf k}{T}.$$

Number and energy supply the null functions $1$ and $k^2$, which are even in $\mathbf k$ and do not mix with $k_x$. I assume that there are no others. This was tested in two dimensions by listing the collisions on a square lattice of momenta, with spacing $0.5\sqrt{mT}$ and radius $5\sqrt{mT}$, for the example below. The operator had four null functions: number, two momenta and energy.

**From the distribution to the mobility**

Integration by parts fixes the normalisation:

$$\sum_{\mathbf k}f_0=-\sum_{\mathbf k}k_x\frac{\partial f_0}{\partial k_x}=\frac1{mT}\sum_{\mathbf k}wk_x^2. \tag{7}$$

Set $p=k_x$, $K=w^{-1}C$ and $\varphi=Fg/(mT)$, and define

$$\langle a|b\rangle=\frac{\sum wab}{\sum wp^2},\qquad \langle\langle A\rangle\rangle=\langle p|Ap\rangle=\frac{\sum A\,k^2w}{\sum k^2w}. \tag{8}$$

The last form holds for $A$ depending on energy, because $k_x^2$ can then be replaced by $k^2$ divided by the dimension. In this product $K$ is symmetric and non-negative, $\langle p|p\rangle=1$, and (4) becomes

$$(\nu+\lambda K)g=p. \tag{9}$$

The drift velocity is $\sum w\varphi k_x/(m\sum f_0)$. Inserting $\varphi$ and (7) gives

$$u=\frac{F}{m^2T}\,\frac{\sum wpg}{\sum wp^2/(mT)}=\frac Fm\langle p|g\rangle,\qquad \mu=\frac{\tau_{\rm eff}}m,\quad \tau_{\rm eff}=\langle p|g\rangle. \tag{10}$$

Without electron-electron collisions $g=\tau p$, and therefore

$$\tau_{\rm eff}(\lambda=0)=\langle\langle\tau\rangle\rangle. \tag{11}$$

**The strong-collision limit**

For large $\lambda$ insert $g=g_0+g_1/\lambda+g_2/\lambda^2+\dots$ into (9). The terms of order $\lambda$ give $Kg_0=0$, so $g_0=cp$. The terms of order one give

$$Kg_1=p-c\nu p\equiv r. \tag{12}$$

Take the product with $p$. The left side vanishes, since $\langle p|Kg_1\rangle=\langle Kp|g_1\rangle=0$. The right side is $1-c\langle\langle\nu\rangle\rangle$. Hence

$$\tau_{\rm eff}(\lambda\to\infty)=c=\frac1{\langle\langle\nu\rangle\rangle},\qquad \mu\to\frac1{m\langle\langle\nu\rangle\rangle}. \tag{13}$$

This is momentum balance. The collisions fix the shape of the distribution, and its size follows from equating the force to the total momentum loss. The weight is the same as in (11); the quantity averaged has changed from a time to a rate.

The next term shows how strong the collisions must be. Let $K^+$ be the inverse of $K$ on functions orthogonal to $p$, and assume that $\langle r|K^+r\rangle$ is finite. Then $g_1=K^+r+c_1p$. At order $1/\lambda$, $Kg_2=-\nu g_1$, whose product with $p$ requires

$$0=\langle\nu p|K^+r\rangle+c_1\langle\langle\nu\rangle\rangle.$$

Thus $c_1=-\langle c\nu p|K^+r\rangle$. Now $c\nu p=p-r$, and $K^+r$ is orthogonal to $p$, so $c_1=\langle r|K^+r\rangle$. Define an electron-electron rate $\gamma_{ee}=\langle r|r\rangle/\langle r|K^+r\rangle$. With $\langle r|r\rangle=\langle\langle\nu^2\rangle\rangle/\langle\langle\nu\rangle\rangle^2-1$,

$$\tau_{\rm eff}\simeq\frac1{\langle\langle\nu\rangle\rangle}\left[1+\frac{\langle\langle\nu\rangle\rangle}{\lambda\gamma_{ee}}\left(\frac{\langle\langle\nu^2\rangle\rangle}{\langle\langle\nu\rangle\rangle^2}-1\right)\right]. \tag{14}$$

Dominance thus means $\lambda\gamma_{ee}\gg\langle\langle\nu\rangle\rangle$, with less demanded when $\nu$ varies little. Expanding (2) for large $\gamma$ gives the same form, with $2\gamma$ in place of $\lambda\gamma_{ee}$.

**Bounds at any strength**

Let $A=\nu+\lambda K$, which is positive. From (9), $\langle p|Ag\rangle=1$ and $\langle g|Ag\rangle=\tau_{\rm eff}$, while $\langle p|Ap\rangle=\langle\langle\nu\rangle\rangle$. Schwarz's inequality gives

$$1=\langle p|Ag\rangle^2\le\langle p|Ap\rangle\langle g|Ag\rangle=\langle\langle\nu\rangle\rangle\,\tau_{\rm eff}.$$

Applied to $\nu^{-1/2}p$ and $\nu^{1/2}g$, it gives

$$\tau_{\rm eff}^2\le\langle\langle\tau\rangle\rangle\langle g|\nu g\rangle\le\langle\langle\tau\rangle\rangle\,\tau_{\rm eff},$$

where the last step uses $\langle g|Kg\rangle\ge0$. Together,

$$\frac1{\langle\langle\nu\rangle\rangle}\le\tau_{\rm eff}\le\langle\langle\tau\rangle\rangle. \tag{15}$$

Differentiating (9) with respect to $\lambda$ gives $A\,dg/d\lambda=-Kg$, so

$$\frac{d\tau_{\rm eff}}{d\lambda}=\left\langle Ag\Big|\frac{dg}{d\lambda}\right\rangle=\left\langle g\Big|A\frac{dg}{d\lambda}\right\rangle=-\langle g|Kg\rangle\le0. \tag{16}$$

At fixed $\nu$, stronger electron-electron collisions cannot raise the mobility in this model.

**How far apart the limits lie**

In a non-degenerate two-dimensional gas, $w\propto e^{-x}$ with $x=E/T$, and $k^2\,k\,dk\propto x\,dx$. For $\tau=\tau_0x^s$,

$$\langle\langle\tau\rangle\rangle\langle\langle\nu\rangle\rangle=\int_0^\infty x^{1+s}e^{-x}dx\int_0^\infty x^{1-s}e^{-x}dx=\Gamma(2+s)\,\Gamma(2-s),\quad |s|<2. \tag{17}$$

The ratio of the limits is 1.18, 2.00 and 5.89 for $s=0.5$, 1 and 1.5. For $s\ge1$ the average $\langle\langle\nu^2\rangle\rangle\propto\int_0^\infty x^{1-2s}e^{-x}dx$ is infinite, because slow electrons relax very fast, and (14) cannot be used. As $s$ approaches 2, $\langle\langle\nu\rangle\rangle$ diverges too, and the strong limit of the mobility goes to zero.

In a degenerate gas write $\nu=\langle\langle\nu\rangle\rangle(1+\epsilon)$, with $\langle\langle\epsilon\rangle\rangle=0$ and $\epsilon$ small. Since $1/(1+\epsilon)\simeq1-\epsilon+\epsilon^2$, the ratio is $1+\langle\langle\epsilon^2\rangle\rangle$. For $\tau\propto E^s$ near the Fermi energy $E_F$, $\epsilon\simeq-s(E-E_F)/E_F$. The variance of energy under $-\partial f_0/\partial E$ is $\pi^2T^2/3$, so to leading order

$$\langle\langle\tau\rangle\rangle\langle\langle\nu\rangle\rangle\simeq1+\frac{\pi^2s^2}{3}\left(\frac{T}{E_F}\right)^2. \tag{18}$$

The distinction fades at low temperature, because the electrons that carry the current then share nearly one energy.

**A GaAs quantum-well channel at 40 K**

Take $10^{11}$ electrons per cm² of mass 0.067 free-electron masses. The thermal energy is 0.00345 eV and the chemical potential 0.0021 eV above the band edge, so the gas is between the degenerate and non-degenerate cases. Momentum is lost to a sheet of $5\times10^9$ charged centres per cm², 10 nm from the well's mid-plane, and to acoustic phonons at a constant 0.05 ps⁻¹. Scattering by the centres and between electrons is treated in the Born approximation with static screening, taken at its long-wavelength value. In the base case the well has no thickness and exchange between electrons is left out.

The total rate $\nu$ falls from 0.314 ps⁻¹ at a quarter of the thermal energy to 0.105 at one and 0.057 at four thermal energies. The averages are $\langle\langle\tau\rangle\rangle=14.31$ ps and $\langle\langle\nu\rangle\rangle=0.0792$ ps⁻¹, the latter giving $1/\langle\langle\nu\rangle\rangle=12.63$ ps. In laboratory units $\mu=e\tau_{\rm eff}/m$, where $m$ is now the mass in kilograms, and 1 ps corresponds to $2.625\times10^4$ cm²/Vs. The limiting mobilities are

$$14.31\times2.625\times10^4=3.76\times10^5,\qquad 12.63\times2.625\times10^4=3.32\times10^5\ \text{cm}^2/\text{Vs}.$$

In the Born approximation, dominant electron-electron collisions thus lower the mobility by 12% of its value without them.

Solving (9) at the physical strength, with $g$ written as $k_x$ times a polynomial in $k^2$, gives 12.77 ps, or $3.35\times10^5$ cm²/Vs. This is 1.1% above the strong limit. The reason can be read from (14): $\gamma_{ee}=2.38$ ps⁻¹ is 30 times $\langle\langle\nu\rangle\rangle$, and the first-order time is 12.78 ps. The momentum lattice gives 12.79 ps; its excess over its own strong limit is 8% larger than in the polynomial solution. A finite polynomial basis can only underestimate $\langle r|K^+r\rangle$, so 2.38 ps⁻¹ is an upper estimate of $\gamma_{ee}$; the lattice excess corresponds to about 2.2 ps⁻¹. With the electron-electron strength cut to a tenth and all else fixed, the mobility is $3.52\times10^5$ cm²/Vs, about halfway between the limits.

Momentum conservation is what keeps the strong limit above zero. If one final momentum is reversed in each lattice collision, energy is still conserved but $k_x$ is no longer a null function. At 100 times the physical strength $\tau_{\rm eff}$ then drops to 0.003 ps.

**Limits of the model and real channels**

The electron-electron strength is uncertain, since its Born coupling, 0.39, is not small. Halving or doubling the strength changes the mobility by $+0.9$% or $-0.5$%. Including exchange and a 10 nm well thickness in these collisions raises it by 1.1%. The result is insensitive because the channel is already close to the limit (13).

The Born approximation matters more at the charged centres, where it fails for slow electrons. Exact scattering in the same screened potential changes the total rate at a quarter of the thermal energy from 0.314 ps⁻¹ to about 0.18 for repulsive centres and 0.22 for attractive ones. The strong limit then lies 7 to 8% below the mobility without electron-electron collisions, instead of 12%. The channel remains close to the strong limit. These figures are for a well without thickness. In the Born approximation, a 10 nm thickness included in the scattering by the centres lowers the mobility by about 8% and puts the strong limit 14%, instead of 12%, below the mobility without electron-electron collisions.

The rate $\nu$ was calculated for one electron meeting one scatterer. That picture needs an electron-electron mean free path longer than the range of the scattering potential. Here the path, taken as the rms speed divided by $\gamma_{ee}$, is 91 nm, against 10 nm to the centres. Counting every collision, including those that hardly alter the distribution, shortens it to about 40 nm, still well above 10 nm. The rms speed is formed with the weight in (8), which favours fast electrons. A sheet of $10^{11}$ donors per cm² at 80 nm would add 0.004 ps⁻¹, or 5% of $\langle\langle\nu\rangle\rangle$, but that distance is comparable with the mean free path, so the figure is only indicative. Linear response also needs a small drift: it reaches 10% of this rms speed at about 6 V/cm, but electron heating, not treated in this model, may set a lower limit.

The parameters describe a lightly filled, modulation-doped GaAs well. Mobilities of such wells at tens of kelvin are roughly $10^5$ to $10^6$ cm²/Vs, depending strongly on residual charge, and the model's value lies in that range. The density and position of the centres are rough choices, not properties of GaAs. Warmer devices break the assumption of weak elastic scattering. The rate of polar-optical phonon absorption, estimated with the bulk formula, is 0.0002 ps⁻¹ at 40 K but 0.035 ps⁻¹ at 77 K, almost half of the $\langle\langle\nu\rangle\rangle$ found above. An unscreened 10 nm well gives nearly the same rates, and a well without thickness gives rates about 1.6 times larger. The loss of momentum is several times larger than this rate suggests. In equilibrium each absorption is balanced by an emission from a faster electron, which carries more momentum, and electron-electron collisions keep replenishing these fast electrons. Optical phonons still lower the mobility by only one to two per cent at 40 K, depending on well thickness and screening, but they cannot be left out at 77 K. At 300 K the absorption rate alone is 2.6 ps⁻¹, as large as the $\gamma_{ee}$ found at 40 K, so (13) should not be used there on the strength of this example. Silicon and germanium channels with several occupied anisotropic valleys break another assumption: current is not proportional to total momentum, so collisions that conserve momentum can change the current. In the GaAs example the corresponding error comes from non-parabolicity: the in-plane energy changes the mass by about 1%. Confinement in a 10 nm well raises the mass further, by about 7% in a hard-wall estimate with an isotropic non-parabolicity. The anisotropy of the band adds to the in-plane mass, while finite barriers lower the confinement energy, so this figure is only a rough size. This rise is common to all the electrons, so it rescales the mobility but leaves current proportional to momentum. The remaining estimates are in the numerical output.

## Values computed for the example and the checks

```
temperature 40 K, mass 0.067 m_e
static, high-frequency permittivity 12.9, 10.9
electron density 1.0e+11 cm^-2
charged centres 5.0e+09 cm^-2 at 10 nm
acoustic-phonon rate 0.05 1/ps
thermal energy kT 0.00345 eV
chemical potential 0.00206 eV
thermal wave number k_th 0.0551 1/nm
screening wave number 0.1267 1/nm
nu at E = 0.25 kT: 0.3139 1/ps
nu at E = 1 kT: 0.1045 1/ps
nu at E = 2 kT: 0.0696 1/ps
nu at E = 4 kT: 0.0565 1/ps
nu at E = 8 kT: 0.0522 1/ps
<<tau>> 14.314 ps
<<nu>> 0.0792 1/ps
1/<<nu>> 12.634 ps
ratio <<tau>><<nu>> 1.133
effective time, actual ee strength 12.770 ps
same, first-order formula 12.783 ps
same, momentum lattice 12.794 ps
lattice/continuum ratio of excess 1.081
mobility without ee 3.758e+05 cm2/Vs
mobility, strong-ee limit 3.316e+05 cm2/Vs
mobility, actual ee strength 3.352e+05 cm2/Vs
mobility, ee strength x 0.1: 3.523e+05 cm2/Vs
mobility, ee strength x 0.5: 3.383e+05 cm2/Vs
mobility, ee strength x 2: 3.335e+05 cm2/Vs
mobility, ee strength x 10: 3.32e+05 cm2/Vs
ee rate erasing the distortion 2.381 1/ps
ee rate / <<nu>> 30.08
lattice time, momentum broken, x 100: 0.00307 ps
power law s = 0.5: <<tau>><<nu>> = 1.1781
power law s = 1.0: <<tau>><<nu>> = 2.0000
power law s = 1.5: <<tau>><<nu>> = 5.8905
NEGLECTED EFFECTS
mobility with exchange and 10 nm thickness in ee: 3.389e+05 cm2/Vs
rms speed 216.0 nm/ps
ee mean free path 90.7 nm
donors 1e+11 cm^-2 at 80 nm: <<nu>> 0.00384 1/ps
polar-optical absorption at 40 K: 0.000228 1/ps
polar-optical absorption at 77 K: 0.0346 1/ps
polar-optical absorption at 300 K: 2.59 1/ps
non-parabolic mass change 1.14 %
second subband above first 0.168 eV
acoustic phonon energy at 2k 0.00082 eV
Born coupling: ee 0.39, centres 0.11
field for drift = 10% of rms speed 6.44 V/cm
```
